# Placing initial-state core levels on the plane-wave potential scale in PAW: a numerical check

```python
# PAW initial-state core level (Hartree units, electrons counted as positive density).
# Claim: with rho_t = n_t + n_hat (smooth + compensation) and v_t(G=0)=0, the angular
# average of the all-electron KS potential in a sphere (radius rc, centre Ra) is
#   V(r) = va(r) + <vxc[n]> + C,  C = sum_{G!=0} 4 pi rho_t(G)/G^2 e^{iG.Ra} j0(G rc) - q/rc,
# va = potential of nucleus + electrons cut at rc (zero at infinity), q = net sphere charge.
# Outside rc, V = <v_t> + <vxc>: exact up to the neighbouring sphere, an approximation
# beyond it, used here out to ROUT. The core level solves the radial equation in V.
# Cubic cell: plane-wave scale = vacuum scale + s + images, s = 2 pi M2/(3 Omega),
# M2 = int r^2 rho_t. Example: Li2 and spherical, spin-unpolarised Li atom,
# all-electron LDA.
import math
import numpy as np
from numpy.polynomial import Polynomial as Poly
from scipy import sparse, fft, constants
from scipy.sparse.linalg import splu
from scipy.linalg import eigh
from scipy.interpolate import CubicSpline
from scipy.special import eval_legendre, lpmv
from pyscf import gto, dft, scf, lib
from pyscf.dft import libxc

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = constants.physical_constants['Hartree energy in eV'][0]
Z, R, XC, LMAX, ROUT = 3.0, 5.0, 'lda,vwn', 12, 4.5
pi = np.pi

def show(label, val, unit, fmt='.6f'):
    print(f'{label} = {val:{fmt}} {unit}')

bs = [[0, [0.02*2.3**i, 1.0]] for i in range(18)]
bp = [[1, [0.04*2.5**i, 1.0]] for i in range(6)]
bd = [[2, [a, 1.0]] for a in (0.1, 0.3)]
mol = gto.M(atom=[['Li', (0, 0, -R/2)], ['Li', (0, 0, R/2)]], unit='Bohr',
            basis={'Li': bs + bp + bd}, verbose=0)
atom = gto.M(atom=[['Li', (0, 0, 0)]], unit='Bohr', basis={'Li': bs}, spin=1, verbose=0)

def atom_occ(mo_energy=None, mo_coeff=None):
    occ = np.zeros(len(mo_energy)); order = np.argsort(mo_energy)
    occ[order[0]] = 2.0; occ[order[1]] = 1.0
    return occ

mf, mfa = dft.rks.RKS(mol), dft.rks.RKS(atom)
mfa.get_occ = atom_occ
for m in (mf, mfa):
    m.xc = XC; m.grids.atom_grid = (75, 302); m.conv_tol = 1e-10; m.chkfile = None
    m.kernel()
    assert m.converged
dm = mf.make_rdm1()

def density(m, pts):
    sel = m.mo_occ > 0
    out = np.empty(len(pts))
    for i in range(0, len(pts), 30000):
        ao = m.mol.eval_gto('GTOval_sph', np.ascontiguousarray(pts[i:i+30000]))
        out[i:i+30000] = ((ao @ m.mo_coeff[:, sel])**2) @ m.mo_occ[sel]
    return out

def vxc(n):
    return libxc.eval_xc(XC, np.ascontiguousarray(n.ravel()), spin=0, deriv=1)[1][0].reshape(n.shape)

h = 0.01
xf = np.arange(np.log(1e-9), np.log(40.0), h); rf = np.exp(xf)
nin = int(np.sum(rf <= ROUT)); x, r = xf[:nin], rf[:nin]

def radial(v, l=0, sigma=-6.0):
    # u = sqrt(r) w(ln r); fourth-order differences, inverse iteration for the lowest level
    n = len(v); b = rf[:n]**2
    d2 = sparse.diags([-1., 16., -30., 16., -1.], [-2, -1, 0, 1, 2], shape=(n, n))/(12*h*h)
    lu = splu((-0.5*d2 + sparse.diags((l+0.5)**2/2 + b*(v-sigma))).tocsc())
    w = np.sqrt(rf[:n])*np.exp(-2*rf[:n])
    for _ in range(120):
        wn = lu.solve(b*w); e = sigma + (w @ (b*w))/(w @ (b*wn))
        w = wn/np.sqrt(wn @ (b*wn))
    return e, b*w*w

def hartree(n0):
    xx, rr = xf[:len(n0)], rf[:len(n0)]
    i2 = CubicSpline(xx, n0*rr**3).antiderivative()(xx)
    i1 = CubicSpline(xx, n0*rr**2).antiderivative()(xx)
    return 4*pi*(i2/rr + i1[-1] - i1)

assert abs(radial(-Z/rf)[0] + Z*Z/2) < 1e-6
assert abs(radial(-Z/rf, 1, -1.3)[0] + Z*Z/8) < 1e-6

mu, wmu = np.polynomial.legendre.leggauss(28)
ls = np.arange(LMAX+1)
proj = np.array([(2*l+1)/2*wmu*eval_legendre(l, mu) for l in ls]).T

# first-order splitting by P_L: zero trace over m; for L=2 the m=0 element is nonzero
for l in (1, 2):
    for big in (1, 2, 3, 4):
        el = [(2*l+1)/2*math.factorial(l-abs(m))/math.factorial(l+abs(m))
              * np.sum(wmu*lpmv(abs(m), l, mu)**2*eval_legendre(big, mu)) for m in range(-l, l+1)]
        assert abs(sum(el)) < 1e-12
        assert big != 2 or abs(el[l]) > 0.1

def shell_points(radii, c):
    rr = np.asarray(radii)[:, None]
    return np.stack([rr*np.sqrt(1-c*c), 0*rr*c, rr*c - R/2], axis=-1).reshape(-1, 3)

ntab = density(mf, shell_points(r, mu)).reshape(nin, -1)
nl = ntab @ proj
vxc0 = vxc(ntab) @ (wmu/2)
mom = CubicSpline(x, nl*r[:, None]**(ls+3)).antiderivative()
I1 = CubicSpline(x, nl[:, 0]*r**2).antiderivative()
I4 = CubicSpline(x, nl[:, 0]*r**5).antiderivative()
cache = {}

def paw(rc, k, L, N, lcomp=LMAX):
    dl = 0.04; t = np.arange(-5, 6)
    co = np.polyfit(t, density(mf, shell_points(rc+dl*t, mu)).reshape(11, -1) @ proj, 8)[::-1]
    shape = Poly([1., 0., -1.])**k
    polys, Q = [], []
    for l in range(LMAX+1):
        A = [[math.perm(l+2*j, d) for j in range(4)] for d in range(4)]
        b = [math.factorial(d)*co[d, l]*(rc/dl)**d for d in range(4)]
        cf = np.zeros(l+7); cf[l::2] = np.linalg.solve(np.array(A, float), b)
        nt, xl = Poly(cf), Poly([0.]*l + [1.])
        wt = xl*Poly([0., 0., 1.])
        dM = mom(np.log(rc))[l] - rc**(l+3)*(nt*wt).integ()(1.0) - (Z/(4*pi) if l == 0 else 0)
        c = dM/(rc**(l+3)*(xl*shape*wt).integ()(1.0))
        polys.append(nt + c*xl*shape if l <= lcomp else nt)
        Q.append(4*pi*dM/(2*l+1))
    p2, p1 = (polys[0]*Poly([0., 0., 1.])).integ(), (polys[0]*Poly([0., 1.])).integ()
    vt1 = lambda s: 4*pi*rc*rc*(p2(s/rc)/(s/rc) + p1(1.0) - p1(s/rc))
    va = lambda s: -Z/s + 4*pi*(mom(np.log(s))[..., 0]/s + I1(np.log(rc)) - I1(np.log(s)))
    q = 4*pi*mom(np.log(rc))[0] - Z
    # smooth density on the FFT grid, using axial and mirror symmetry to fill it
    g = L/N; idx = np.abs(np.rint(np.fft.fftfreq(N)*N)).astype(int); kz = np.arange(N//2+1)
    s2 = idx[:, None]**2 + idx[None, :]**2
    uniq, inv = np.unique(s2.ravel(), return_inverse=True)
    PP, ZZ = np.meshgrid(np.sqrt(uniq)*g, kz*g, indexing='ij')
    if (L, N) not in cache:
        pts = np.stack([PP, 0*PP, ZZ], axis=-1).reshape(-1, 3)
        cache[(L, N)] = density(mf, pts).reshape(PP.shape)
    T = cache[(L, N)].copy()
    d = np.sqrt(PP**2 + (ZZ-R/2)**2); ins = d < rc
    cm = np.clip(-(ZZ[ins]-R/2)/np.maximum(d[ins], 1e-12), -1, 1)
    T[ins] = sum(polys[l](d[ins]/rc)*eval_legendre(l, cm) for l in range(LMAX+1))
    W = np.outer(np.bincount(inv), np.bincount(idx))*g**3*T
    r2 = PP**2 + ZZ**2
    M2, Q2 = np.sum(W*r2), np.sum(W*(3*ZZ**2-r2)/2)
    Q4 = np.sum(W*(35*ZZ**4 - 30*ZZ**2*r2 + 3*r2**2)/8)
    rg = fft.rfftn(T[inv.reshape(N, N)][:, :, idx]).real/N**3
    wz = np.where((kz == 0) | (kz == N//2), 1.0, 2.0)*np.cos(2*pi/L*kz*R/2)
    sh = np.bincount((s2[:, :, None] + kz**2).ravel(), weights=(rg*wz).ravel())[1:]
    G = 2*pi/L*np.sqrt(np.arange(1, len(sh)+1))
    vt0 = lambda s: np.sinc(np.outer(np.atleast_1d(s), G)/pi) @ (4*pi*sh/G**2)
    C = vt0(rc)[0] - q/rc
    n3 = np.mgrid[-15:16, -15:16, -15:16].reshape(3, -1).T; nn = (n3**2).sum(1)
    dv = np.array([0, 0, -R/2]) - L*n3[(nn > 0) & (nn <= 225)]
    dd = np.linalg.norm(dv, axis=1); c = dv[:, 2]/dd
    img = np.sum(Q2*eval_legendre(2, c)/dd**3 + Q4*eval_legendre(4, c)/dd**5)
    s = 2*pi*M2/(3*L**3)
    inside = r <= rc
    V = vxc0.copy(); V[inside] += va(r[inside]) + C; V[~inside] += vt0(r[~inside])
    e, wgt = radial(V)
    rs = np.linspace(0.1, 1.0, 10)*rc
    sel = r < 1.1*rc
    return dict(C=C, q=q, Q=np.array(Q), s=s, img=img, off=s+img, M2=M2, V=V, e=e, w=wgt,
                Cr=vt0(rs)-vt1(rs), net=W.sum(), vrc=vt0(rc)[0], inside=inside, edge=vt1(rc),
                ves=lambda a: va(a)+C if a <= rc else vt0(a)[0],
                dvint=4*pi*CubicSpline(x[sel], (va(r[sel])-vt1(r[sel]))*r[sel]**3).integrate(x[0], np.log(rc)),
                S2=4*pi*(I4(np.log(rc)) - rc**5*(polys[0]*Poly([0., 0., 0., 0., 1.])).integ()(1.0)))

RC, L0 = 2.2, 40.0
a = paw(RC, 5, L0, 144); b = paw(2.4, 4, L0, 144)
c = paw(RC, 5, 36.0, 128); m0 = paw(RC, 5, L0, 144, lcomp=0)
show('R', R, 'bohr', '.2f'); show('rc', RC, 'bohr', '.2f'); show('L (N=144)', L0, 'bohr', '.1f')
show('net charge on grid', a['net'], 'e', '.1e'); assert abs(a['net']) < 1e-4
show('q sphere', a['q'], 'e'); show('q/rc', a['q']/RC, 'Ha')
show('Q0 compensation', a['Q'][0], 'e'); show('Q1 compensation', a['Q'][1], 'e bohr')
show('<v_t>(rc)', a['vrc'], 'Ha'); show('C', a['C'], 'Ha'); show('C', a['C']*EV, 'eV', '.4f')
assert abs(a['edge'] - a['q']/RC) < 1e-9
dev = np.max(np.abs(a['Cr'] - a['C'])); show('max |C(r)-C|', dev, 'Ha', '.1e'); assert dev < 5e-5
show('M2', a['M2'], 'e bohr^2', '.4f'); show('s', a['s'], 'Ha'); show('images', a['img'], 'Ha', '.2e')
M2ae = np.sum(dm*mol.intor('int1e_r2')) - 2*Z*(R/2)**2
show('M2 all-electron', M2ae, 'e bohr^2', '.4f'); show('int r^2 drho per atom', a['S2'], 'e bohr^2', '.4f')
assert abs(M2ae - 2*a['S2'] - a['M2']) < 1e-2
show('int (va - vt1) per atom', a['dvint'], 'Ha bohr^3', '.4f')
assert abs(a['dvint'] + 2*pi/3*a['S2']) < 1e-5
show('mean AE Hartree potential', 2*a['dvint']/L0**3, 'Ha', '.2e')

# electrostatic potential from analytic Gaussian integrals, zero at infinity
gm, gw = np.polynomial.legendre.leggauss(14)
for rad in (0.05, 0.3, 1.0, 2.0, 2.5):
    vals = []
    for p in shell_points([rad], gm):
        with mol.with_rinv_origin(p):
            ve = np.sum(dm*mol.intor('int1e_rinv'))
        vals.append(ve - Z/rad - Z/np.linalg.norm(p - np.array([0, 0, R/2])))
    ref = np.dot(vals, gw)/2; rec = a['ves'](rad) - a['off']
    print(f'v_es({rad:.2f} bohr): PAW {rec:.6f} Ha, analytic {ref:.6f} Ha')
    assert abs(rec - ref) < 5e-5

F, S, lab = mf.get_fock(), mf.get_ovlp(), mol.ao_labels(fmt=False)
block = lambda i: eigh(F[np.ix_(i, i)], S[np.ix_(i, i)], eigvals_only=True)[0]
e_s = block([i for i, t in enumerate(lab) if t[0] == 0 and t[2][-1] == 's'])
e_A = block([i for i, t in enumerate(lab) if t[0] == 0])
eg, eu, homo = mf.mo_energy[:3]
evac = a['e'] - a['off']
show('eps_1s plane-wave zero', a['e'], 'Ha'); show('eps_1s - C', a['e']-a['C'], 'Ha')
show('eps_1s vacuum zero', evac, 'Ha'); show('eps_1s vacuum zero', evac*EV, 'eV', '.4f')
show('Fock block, s on one atom', e_s, 'Ha'); show('non-spherical lowering', e_A-e_s, 'Ha', '.2e')
show('1sigma_g', eg, 'Ha'); show('1sigma_u', eu, 'Ha'); show('HOMO', homo, 'Ha')
show('HOMO - eps_1s', (homo-evac)*EV, 'eV', '.4f')
assert abs(evac - e_s) < 1e-4
assert abs(evac - (eg+eu)/2) < 2e-4
for name, o in (('rc=2.4 k=4', b), ('L=36 N=128', c)):
    show('C, '+name, o['C'], 'Ha'); show('eps PW zero, '+name, o['e'], 'Ha')
    show('eps vacuum zero, '+name, o['e']-o['off'], 'Ha')
    assert abs(o['e'] - o['off'] - evac) < 3e-5
assert abs(b['C'] - a['C']) > 1e-2 and abs(c['e'] - a['e']) > 1e-4
obs = (m0['C'] - m0['off']) - (a['C'] - a['off'])
pred = -np.sum(a['Q'][1:]/R**(ls[1:]+1))
show('monopole-only change of C', obs, 'Ha', '.3e'); show('multipole prediction', pred, 'Ha', '.3e')
assert abs(obs - pred) < 0.03*abs(pred)
show('1s weight summed over grid points beyond rc', a['w'][~a['inside']].sum(), '', '.2e')
Vflat = np.where(a['inside'], a['V'], a['V'][a['inside']][-1])
show('error if V is flat beyond rc', radial(Vflat)[0]-a['e'], 'Ha', '.2e')

na = density(mfa, np.stack([0*rf, 0*rf, rf], axis=1))
Vat = -Z/rf + hartree(na) + vxc(na)
eat = radial(Vat)[0]; eat_w, wat = radial(Vat[:nin])
show('atom eps_1s radial', eat, 'Ha'); show('atom eps_1s Gaussian', mfa.mo_energy[0], 'Ha')
show('wall at 4.5 bohr raises by', eat_w-eat, 'Ha', '.1e')
assert abs(eat - mfa.mo_energy[0]) < 1e-4 and abs(eat_w - eat) < 2e-5
shift = evac - eat_w; first = wat @ (a['V'] - a['off'] - Vat[:nin])
show('shift Li2 - Li', shift, 'Ha'); show('shift Li2 - Li', shift*EV, 'eV', '.4f')
show('first-order shift', first, 'Ha'); show('second-order rest', shift-first, 'Ha', '.2e')
assert -5e-4 < shift - first < 1e-9
dnc = 2*(wat - a['w'])/(4*pi*h*r**3)
Vfc = a['V'] + hartree(dnc) + vxc(np.maximum(ntab + dnc[:, None], 0)) @ (wmu/2) - vxc0
show('frozen-core change, fixed valence', radial(Vfc)[0]-a['e'], 'Ha', '.2e')
print('tests ok')
```

Running it gives:

```
R = 5.00 bohr
rc = 2.20 bohr
L (N=144) = 40.0 bohr
net charge on grid = 4.0e-07 e
q sphere = -0.821397 e
q/rc = -0.373362 Ha
Q0 compensation = -1.110008 e
Q1 compensation = -0.010661 e bohr
<v_t>(rc) = -0.138555 Ha
C = 0.234807 Ha
C = 6.3894 eV
max |C(r)-C| = 2.3e-07 Ha
M2 = 22.2766 e bohr^2
s = 0.000729 Ha
images = -1.30e-05 Ha
M2 all-electron = 25.8789 e bohr^2
int r^2 drho per atom = 1.8011 e bohr^2
int (va - vt1) per atom = -3.7723 Ha bohr^3
mean AE Hartree potential = -1.18e-04 Ha
v_es(0.05 bohr): PAW -54.383706 Ha, analytic -54.383706 Ha
v_es(0.30 bohr): PAW -5.462628 Ha, analytic -5.462627 Ha
v_es(1.00 bohr): PAW -0.705459 Ha, analytic -0.705459 Ha
v_es(2.00 bohr): PAW -0.177955 Ha, analytic -0.177955 Ha
v_es(2.50 bohr): PAW -0.096953 Ha, analytic -0.096953 Ha
eps_1s plane-wave zero = -1.841748 Ha
eps_1s - C = -2.076556 Ha
eps_1s vacuum zero = -1.842464 Ha
eps_1s vacuum zero = -50.1360 eV
Fock block, s on one atom = -1.842466 Ha
non-spherical lowering = -2.71e-05 Ha
1sigma_g = -1.842754 Ha
1sigma_u = -1.842233 Ha
HOMO = -0.119076 Ha
HOMO - eps_1s = 46.8958 eV
C, rc=2.4 k=4 = 0.207158 Ha
eps PW zero, rc=2.4 k=4 = -1.841775 Ha
eps vacuum zero, rc=2.4 k=4 = -1.842465 Ha
C, L=36 N=128 = 0.235069 Ha
eps PW zero, L=36 N=128 = -1.841487 Ha
eps vacuum zero, L=36 N=128 = -1.842465 Ha
monopole-only change of C = 4.246e-04 Ha
multipole prediction = 4.246e-04 Ha
1s weight summed over grid points beyond rc = 2.02e-03 
error if V is flat beyond rc = -8.89e-05 Ha
atom eps_1s radial = -1.878550 Ha
atom eps_1s Gaussian = -1.878549 Ha
wall at 4.5 bohr raises by = 2.8e-06 Ha
shift Li2 - Li = 0.036083 Ha
shift Li2 - Li = 0.9819 eV
first-order shift = 0.036087 Ha
second-order rest = -4.22e-06 Ha
frozen-core change, fixed valence = 1.68e-03 Ha
tests ok
```
